# Zero-sum rule for thermoreflectance phase sensitivities

**Claim.** In a linear Fourier multilayer, the logarithmic sensitivities of the lock-in phase to all conductivities, volumetric heat capacities and interface conductances add up to zero. The same holds for the lock-in ratio. Phases alone therefore fix no absolute value of any of these properties.

## 1. Premises and conventions

- Layers $j=1,\dots,N$ are counted downward from the surface $z=0$. Layer $N$ is semi-infinite; the others have thickness $d_j$. All are laterally unbounded.
- Layer $j$ has cross-plane conductivity $\kappa_{zj}$, in-plane conductivity $\kappa_{rj}$ and heat capacity per volume $C_j$. The interface below it has conductance $G_j$ per area. All are positive, uniform and independent of temperature and frequency.
- Heat enters at $z=0$, and the surface has no other heat exchange.
- Periodic quantities carry $e^{i\omega t}$ with $\omega>0$. A lag is a negative phase.
- Pump and probe are concentric Gaussians with $1/e^2$ intensity radii $w_0$ and $w_1$.
- The signal is the probe-weighted surface temperature times a real factor independent of the thermal properties. The sign of this factor and the instrument phase have been removed.

The list $p=(p_1,\dots,p_n)$ contains every $\kappa_{zj}$, $\kappa_{rj}$, $C_j$ and $G_j$. Thicknesses, radii and frequency stay fixed throughout.

## 2. One layer

Let $\theta(k,z)$ and $q(k,z)$ be the Hankel transforms of the temperature amplitude and the downward heat flux, with

$$\hat f(k)=2\pi\int_0^\infty f(r)J_0(kr)\,r\,dr,\qquad f(r)=\frac{1}{2\pi}\int_0^\infty \hat f(k)J_0(kr)\,k\,dk .$$

The transform turns the lateral Laplacian into $-k^2$. Fourier's law and energy conservation become

$$\frac{d\theta}{dz}=-\frac{q}{\kappa_z},\qquad \frac{dq}{dz}=-(\kappa_r k^2+i\omega C)\,\theta .$$

Define, with the root of positive real part,

$$m=\sqrt{\frac{\kappa_r k^2+i\omega C}{\kappa_z}},\qquad \gamma=\kappa_z m .$$

Then $\theta''=m^2\theta$. Writing the solution from the bottom of the layer (index $b$) to its top (index $t$) gives

$$\theta_t=\theta_b\cosh md+\frac{q_b}{\gamma}\sinh md,\qquad q_t=\gamma\theta_b\sinh md+q_b\cosh md .$$

## 3. Recursion for the impedance

Let $Z=\theta/q$. Dividing the two equations, then dividing numerator and denominator by $q_b\cosh md$, gives

$$Z_t=\frac{Z_b+\gamma^{-1}\tanh md}{1+\gamma Z_b\tanh md}. \tag{1}$$

At an interface $q$ is continuous and $\theta_{\text{above}}-\theta_{\text{below}}=q/G$, so

$$Z_{\text{above}}=Z_{\text{below}}+\frac1G. \tag{2}$$

In the substrate the decaying solution $\theta\propto e^{-m_Nz}$ has $q=\gamma_N\theta$, so

$$Z_N=\frac{1}{\gamma_N}=\frac{1}{\sqrt{\kappa_{zN}(\kappa_{rN}k^2+i\omega C_N)}}. \tag{3}$$

Start from (3) and apply (2) and (1) in turn up to the surface. The result is the surface impedance $Z(k,\omega;p)$.

## 4. The phase is well defined

Take $B=\theta^*q$. Within a layer,

$$\frac{dB}{dz}=-\frac{|q|^2}{\kappa_z}-(\kappa_rk^2+i\omega C)|\theta|^2 .$$

- Neither the real nor the imaginary part of $B$ increases downward.
- Across an interface, $B_{\text{above}}-B_{\text{below}}=|q|^2/G\ge0$.
- In the substrate, $B=\gamma_N|\theta|^2$. Since $\gamma_N$ is the root of a number with nonnegative real and positive imaginary part, both parts of $\gamma_N$ are positive.

Hence $\operatorname{Re}B>0$ and $\operatorname{Im}B>0$ at every depth. Neither $\theta$ nor $q$ vanishes. From $Z=|\theta|^2/B$ follow

$$\operatorname{Re}Z>0,\qquad \operatorname{Im}Z<0 .$$

The denominator in (1) equals $q_t/(q_b\cosh md)$. It is nonzero because $q_t\neq0$. The factor $\cosh md$ is itself nonzero, because its zeros lie on the imaginary axis and $\operatorname{Re}m>0$. So $Z$ is a smooth function of $p$.

## 5. Beam average

A Gaussian of unit power has the transform

$$2\pi\int_0^\infty\frac{2}{\pi w^2}e^{-2r^2/w^2}J_0(kr)\,r\,dr=e^{-k^2w^2/8}.$$

The pump contributes this factor with $w_0$, and the probe average contributes it with $w_1$. With $w^2=w_0^2+w_1^2$, the response per absorbed power is

$$H(\omega;p)=\frac{1}{2\pi}\int_0^\infty Z(k,\omega;p)\,e^{-k^2w^2/8}\,k\,dk. \tag{4}$$

The weight is positive, so section 4 carries over: $\operatorname{Re}H>0$ and $\operatorname{Im}H<0$. The phase $\varphi=\operatorname{Im}\ln H$ lies between $-\pi/2$ and $0$. The ratio

$$R=-\frac{\operatorname{Re}H}{\operatorname{Im}H}=-\cot\varphi$$

is finite and positive.

As $k\to\infty$, $\tanh m_1d_1\to1$ exponentially and $Z\to1/\gamma_1$. Thus $Z$ and its parameter derivatives stay bounded, and the Gaussian weight permits differentiation under the integral.

## 6. Scaling

Replace $p$ by $\lambda p$ with $\lambda>0$.

1. $m_j$ contains ratios of properties, so $m_j\to m_j$.
2. $\gamma_j=\kappa_{zj}m_j\to\lambda\gamma_j$.
3. By (3), $Z_N\to Z_N/\lambda$.
4. In (2), both terms on the right are divided by $\lambda$.
5. In (1), if $Z_b\to Z_b/\lambda$, the numerator is divided by $\lambda$. The product $\gamma Z_b$ and hence the denominator are unchanged. So $Z_t\to Z_t/\lambda$.

By induction from the substrate upward, $Z\to Z/\lambda$ for every $k$. The weight in (4) contains no thermal property, so

$$H(\omega;\lambda p)=\frac{1}{\lambda}H(\omega;p). \tag{5}$$

Division by a positive real number leaves $\varphi$ and $R$ unchanged.

## 7. The sum rule

Differentiate (5) with respect to $\lambda$ and set $\lambda=1$:

$$\sum_{i=1}^n p_i\frac{\partial H}{\partial p_i}=-H .$$

Divide by $H\neq0$:

$$\sum_{i=1}^n\frac{\partial\ln H}{\partial\ln p_i}=-1. \tag{6}$$

The imaginary and real parts of (6) are

$$\boxed{\sum_{i=1}^n\frac{\partial\varphi}{\partial\ln p_i}=0},\qquad \sum_{i=1}^n\frac{\partial\ln|H|}{\partial\ln p_i}=-1. \tag{7}$$

For the ratio, $R=-\cot\varphi$ gives

$$\frac{\partial\ln R}{\partial\ln p_i}=-\frac{2}{\sin2\varphi}\,\frac{\partial\varphi}{\partial\ln p_i}.$$

The prefactor is the same for all $i$, so the sensitivities of $\ln R$ also sum to zero.

**Isotropic layers.** If $\kappa_{zj}=\kappa_{rj}=\kappa_j$, the chain rule makes the sensitivity to $\kappa_j$ the sum of the two directional ones. The total in (7) is unchanged.

**Pulsed pump.** Let the pump be modulated at $\omega_0$ and the pulses repeat at angular frequency $\omega_s$, with $\omega_0$ no multiple of $\omega_s$. At delay $\tau$ the lock-in signal is proportional to

$$V(\tau;p)=\sum_{l=-\infty}^{\infty}A_l\,H(\omega_0+l\omega_s;p)\,e^{il\omega_s\tau},\qquad H(-\omega)=H(\omega)^* .$$

Assume that the pulse weights $A_l$ are independent of $p$ and decay fast enough for the series and its parameter derivatives to converge uniformly near $p$. Each term obeys (5), so $V(\tau;\lambda p)=V(\tau;p)/\lambda$. Where $V\ne0$, its phase obeys the zero-sum rule. Where also $\operatorname{Re}V$ and $\operatorname{Im}V$ are nonzero, so does $\ln|\operatorname{Re}V/\operatorname{Im}V|$.

## 8. What has to be known independently

Collect phases $\varphi_a$ from any set of frequencies and beam sizes. Let $J_{ai}=\partial\varphi_a/\partial\ln p_i$. Rule (7) holds in each row:

$$J\,(1,1,\dots,1)^T=0. \tag{8}$$

- **Rank.** $J$ has rank at most $n-1$. For any weight matrix $W$, the least-squares matrix $J^TWJ$ is singular. A second beam size adds a row with the same null vector.
- **Finite changes.** By (5), $p$ and $\lambda p$ give identical phases for every $\lambda>0$. A quantity determined by phases alone must be unchanged by this scaling, as $\kappa_j/C_j$ is.
- **Remedy.** One absolute datum must be added. It may be one known conductivity, heat capacity or interface conductance. It may also be a calibrated amplitude $|H|$, which changes by $1/\lambda$.
- **Error of the reference.** Suppose the fit with $p_r$ held at a reference value has the unique solution $\hat p$. If the reference is multiplied by $\mu$, the solution becomes $\mu\hat p$, because scaling maps solutions of one problem onto solutions of the other. All fitted properties inherit the same relative error.

**One datum need not suffice.** Expression (3) is unchanged under $\kappa_{zN}\to s\kappa_{zN}$, $\kappa_{rN}\to\kappa_{rN}/s$, $C_N\to C_N/s$. Differentiation at $s=1$ gives

$$\frac{\partial\varphi}{\partial\ln\kappa_{zN}}=\frac{\partial\varphi}{\partial\ln\kappa_{rN}}+\frac{\partial\varphi}{\partial\ln C_N}.$$

If all three substrate properties are free, this is a second null direction. A reference value in another layer does not remove it.

## 9. Illustration: aluminium on GaN on SiC, two beam sizes

**Model.** Isotropic layers at 300 K, heated at the modulation frequency 2 × 10⁶ s$^{-1}$. The aluminium is 80 nm thick and the GaN 1000 nm; the SiC is semi-infinite. Pump and probe radii are equal, $w_0=w_1$: 3000 nm for the narrow spot and 15000 nm for the wide spot.

The GaN film is assigned the bulk conductivity 210 W/(m K), a compiled value (Toher 2017). The other properties are assumed:

| Assumed property | Value | Unit |
|---|---|---|
| $\kappa$ of aluminium | 180 | W/(m K) |
| $C$ of aluminium | 2.4 × 10⁶ | J/(m³ K) |
| $G_1$, aluminium–GaN | 10⁸ | W/(m² K) |
| $C$ of GaN | 2.6 × 10⁶ | J/(m³ K) |
| $G_2$, GaN–SiC | 2 × 10⁸ | W/(m² K) |
| $\kappa$ of SiC | 350 | W/(m K) |
| $C$ of SiC | 2.2 × 10⁶ | J/(m³ K) |

The results below are those of this model.

**Evaluation.** With $x=kw/\sqrt8$, (4) becomes

$$H=\frac{4}{\pi w^2}\int_0^\infty Z\,e^{-x^2}x\,dx .$$

For the phases, the numerical integral stops at $x=6$, where $e^{-x^2}$ is 2.32 × 10⁻¹⁶. For the sensitivities, the integral is taken by the trapezoidal rule in $\ln x$ with step 0.3, from $\ln x=-$7.2 to 1.50. For both spots the two evaluations of $H$ agree within a relative difference of 10⁻⁴. Sensitivities are the symmetric differences

$$S_i=\frac{\varphi(p_ie^{\delta})-\varphi(p_ie^{-\delta})}{2\delta},\qquad \delta=0.001.$$

The phases are −10.6° for the narrow spot and −24.1° for the wide spot. The sensitivities, in radians per unit of $\ln p_i$, are:

| Property | Narrow spot | Wide spot |
|---|---|---|
| $\kappa$ of aluminium | −0.00121 | −0.00502 |
| $C$ of aluminium | −0.0411 | −0.0486 |
| $G_1$ | −0.0528 | −0.134 |
| $\kappa$ of GaN | 0.0563 | 0.0184 |
| $C$ of GaN | −0.0664 | −0.0841 |
| $G_2$ | 0.0312 | 0.0466 |
| $\kappa$ of SiC | 0.0639 | 0.120 |
| $C$ of SiC | 0.0101 | 0.0867 |

Before rounding, each column sums to zero within 10⁻⁵ rad. The corresponding sums for $\ln|H|$ are −1.00 and −1.00, as (7) requires.

**Three unknown scale factors.** Let $\lambda_1$ multiply the aluminium properties and $G_1$, let $\lambda_2$ multiply the GaN properties and $G_2$, and let $\lambda_3$ multiply the SiC properties. Adding table entries gives the sensitivities to $\ln\lambda_1,\ln\lambda_2,\ln\lambda_3$:

| Spot | $\lambda_1$ | $\lambda_2$ | $\lambda_3$ |
|---|---|---|---|
| Narrow | −0.0951 | 0.0211 | 0.0740 |
| Wide | −0.187 | −0.0192 | 0.206 |

Two phases cannot fix three factors. Requiring both phases to stay constant to first order, and solving the two equations for $\lambda_2$ and $\lambda_3$, gives

$$\ln\lambda_2=1.00\,\ln\lambda_1,\qquad \ln\lambda_3=1.00\,\ln\lambda_1 .$$

This is the common scaling of (8). A further beam size would add a third row with the same null vector.

Now hold $\lambda_1=1$ as the independent knowledge. The remaining two-by-two determinant is 0.00577 rad², which is nonzero, so the two beam sizes fix $\lambda_2$ and $\lambda_3$ locally. An assumed error of 0.001 rad in the narrow-spot phase then shifts $\lambda_2$ by 3.58 % to first order. If instead the reference itself is wrong by a factor $\mu$, then $\lambda_2$ and $\lambda_3$ are both wrong by $\mu$, and the two phases show no misfit.